# Backward Monte Carlo for the Boltzmann Equation with Bounded Weights: a program that tests the result

```python
"""Backward Monte Carlo for the linear Boltzmann equation.

Result under test: if backward jumps K -> k' are drawn with the forward rate
S(K->k') and weighted by exp(beta*(E(k')-E(K))), then in a device with thermal
contacts every path scores one of only two values, and
    f(x,k) = exp(-beta*H) * (P_S + P_D*exp(-beta*U)),   H = E(k) - F*x,
with P_S, P_D the probabilities that the backward path ends in source or drain.

Symbols: theta = k*a; E = (WIDTH/2)*(1-cos(theta)); F = force; U = F*LENGTH;
S(theta->theta') = RATE0*g(beta*(E'-E)) per dtheta'/(2 pi), g(u) = u/(exp(u)-1).
Both contacts inject exp(-beta*E).  Units: meV, nm, ps.
Rule "balance": the sampling above.  Rule "plain": k' drawn from the normalized
in-scattering rate S(k'->K), weight factor = in-rate / out-rate.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

HBAR = const.hbar / const.e * 1e15            # meV ps
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e * 1e3    # meV
BETA = 1.0 / KT
WIDTH, PERIOD, LENGTH, DROP, RATE0 = 60.0, 5.0, 100.0, 50.0, 10.0
FORCE = DROP / LENGTH
OMEGA = FORCE * PERIOD / HBAR                 # d(theta)/dt
VMAX = WIDTH * PERIOD / (2 * HBAR)
TWO_PI = 2 * np.pi
rng = np.random.default_rng(2718)


def energy(theta):
    return 0.5 * WIDTH * (1 - np.cos(theta))


def bath(u):
    u = np.where(np.abs(u) < 1e-12, 1e-12, u)
    return u / np.expm1(u)


G_MAX = float(bath(np.array(-BETA * WIDTH)))
RATE_MAX = RATE0 * G_MAX

# Total out- and in-scattering rates depend on energy only; tabulate them.
E_TABLE = np.linspace(0, WIDTH, 2001)
E_ZONE = energy(TWO_PI * (np.arange(256) + 0.5) / 256)
DIFF = BETA * (E_ZONE[None, :] - E_TABLE[:, None])
OUT_TABLE = RATE0 * bath(DIFF).mean(axis=1)
IN_TABLE = RATE0 * bath(-DIFF).mean(axis=1)


def angle_to_level(theta, level):
    """Angle travelled backward until the band energy first equals level."""
    inside = (level >= 0) & (level <= WIDTH)
    c = np.arccos(1 - 2 * np.clip(level, 0, WIDTH) / WIDTH)
    d = np.minimum((theta - c) % TWO_PI, (theta + c) % TWO_PI)
    return np.where(inside, d, np.inf)


def scatter(theta, rule):
    """One possible collision: new angle, weight factor, real-collision flag."""
    e = energy(theta)
    if rule == "balance":
        trial = rng.uniform(-np.pi, np.pi, theta.size)
        u = BETA * (energy(trial) - e)
        real = rng.random(theta.size) * G_MAX < bath(u)
        return np.where(real, trial, theta), np.where(real, np.exp(u), 1.0), real
    out_rate = np.interp(e, E_TABLE, OUT_TABLE)
    in_rate = np.interp(e, E_TABLE, IN_TABLE)
    real = rng.random(theta.size) * RATE_MAX < out_rate
    new = theta.copy()
    pending = np.flatnonzero(real)
    while pending.size:
        trial = rng.uniform(-np.pi, np.pi, pending.size)
        ok = (rng.random(pending.size) * G_MAX
              < bath(BETA * (e[pending] - energy(trial))))
        new[pending[ok]] = trial[ok]
        pending = pending[~ok]
    return new, np.where(real, in_rate / out_rate, 1.0), real


def backward_paths(theta0, n, rule, x0=None, duration=np.inf):
    """Device if x0 is given; otherwise uniform field with a finite duration.
    Returns score, end label (0 source, 1 drain, 2 initial time), collisions."""
    device = x0 is not None
    theta = np.full(n, float(theta0))
    x = np.full(n, float(x0) if device else 0.0)
    left = np.full(n, duration)
    weight, hits, ids = np.ones(n), np.zeros(n), np.arange(n)
    score, label, count = np.zeros(n), np.zeros(n, int), np.zeros(n)
    while ids.size:
        e = energy(theta)
        flight = rng.exponential(1 / RATE_MAX, ids.size)
        if device:
            t_source = angle_to_level(theta, e - FORCE * x) / OMEGA
            t_drain = angle_to_level(theta, e + FORCE * (LENGTH - x)) / OMEGA
        else:
            t_source = t_drain = np.full(ids.size, np.inf)
        times = np.stack([t_source, t_drain, left, flight])
        event, dt = times.argmin(axis=0), times.min(axis=0)
        theta = theta - OMEGA * dt
        e_new = energy(theta)
        x = x + (e_new - e) / FORCE
        left = left - dt
        done = event < 3
        score[ids[done]] = weight[done] * np.exp(-BETA * e_new[done])
        label[ids[done]] = event[done]
        count[ids[done]] = hits[done]
        go = ~done
        ids, x, left = ids[go], x[go], left[go]
        theta, factor, real = scatter(theta[go], rule)
        weight, hits = weight[go] * factor, hits[go] + real
    return score, label, count


def grid_solution(nx, m):
    """Steady Boltzmann equation on an (x, theta) grid by upwind differences."""
    theta = -np.pi + TWO_PI * np.arange(m) / m
    e, v = energy(theta), VMAX * np.sin(theta)
    v[np.abs(v) < 1e-9] = 0.0
    gain = RATE0 * bath(BETA * (e[:, None] - e[None, :])) / m
    loss = RATE0 * bath(BETA * (e[None, :] - e[:, None])).mean(axis=1)
    eye = np.eye(m)
    slope = (3 * eye - 4 * np.roll(eye, 1, axis=0)
             + np.roll(eye, 2, axis=0)) / (2 * TWO_PI / m)
    h = LENGTH / nx
    up, down = np.maximum(v, 0) / h, np.maximum(-v, 0) / h
    block = OMEGA * slope - gain + np.diag(loss + up + down)
    carry, shift = np.zeros((nx + 1, m, m)), np.zeros((nx + 1, m))
    for i in range(nx + 1):
        a, rhs = block.copy(), np.zeros(m)
        if i in (0, nx):
            inflow = v > 0 if i == 0 else v < 0
            a[inflow] = eye[inflow]
            rhs[inflow] = np.exp(-BETA * e[inflow])
        if i > 0:
            a -= up[:, None] * carry[i - 1]
            rhs += up * shift[i - 1]
        inverse = np.linalg.inv(a)
        carry[i], shift[i] = inverse * down[None, :], inverse @ rhs
    f = np.zeros((nx + 1, m))
    f[nx] = shift[nx]
    for i in range(nx - 1, -1, -1):
        f[i] = carry[i] @ f[i + 1] + shift[i]
    return f


M = 64
THETA_M = -np.pi + TWO_PI * np.arange(M) / M


def moment_generator(p, rule, omega):
    """Generator of the p-th moment of the score in a uniform field."""
    e = energy(THETA_M)
    gain = RATE0 * bath(BETA * (e[:, None] - e[None, :])) / M
    loss = RATE0 * bath(BETA * (e[None, :] - e[:, None])).mean(axis=1)
    if rule == "balance":
        factor = np.exp(BETA * (e[None, :] - e[:, None]))
    else:
        factor = (gain.sum(axis=1) / loss)[:, None] * np.ones((1, M))
    k = np.fft.fftfreq(M, 1 / M)
    k[M // 2] = 0
    deriv = np.real(np.fft.ifft(
        1j * k[:, None] * np.fft.fft(np.eye(M), axis=0), axis=0))
    return gain * factor ** (p - 1) - np.diag(loss) - omega * deriv


print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.3f} meV")
print(f"band width {WIDTH:.0f} meV, period {PERIOD:.0f} nm, "
      f"top speed {VMAX:.1f} nm/ps")
print(f"length {LENGTH:.0f} nm, potential drop {DROP:.0f} meV, "
      f"force {FORCE:.2f} meV/nm")
print(f"d(ka)/dt = {OMEGA:.3f} rad/ps, exp(-beta U) = {np.exp(-BETA*DROP):.4f}")
print(f"bath rate {RATE0:.0f} /ps, constant rate with null collisions "
      f"{RATE_MAX:.2f} /ps")
for name, j in (("bottom", 0), ("top", -1)):
    print(f"band {name}: out-rate {OUT_TABLE[j]:.3f} /ps, in-rate "
          f"{IN_TABLE[j]:.3f} /ps, ratio in/out {IN_TABLE[j]/OUT_TABLE[j]:.3f}")

# Uniform-field transient: sampled moments against the matrix exponential.
T_SHORT, N_SHORT, J0 = 0.1, 400000, 40
f_init = np.exp(-BETA * energy(THETA_M))
print(f"uniform field, ka = {THETA_M[J0]/np.pi:.2f} pi, t = {T_SHORT} ps, "
      f"{N_SHORT} paths, f(0) = {f_init[J0]:.5f}")
for rule in ("balance", "plain"):
    score, _, _ = backward_paths(THETA_M[J0], N_SHORT, rule, duration=T_SHORT)
    exact = {p: (expm(moment_generator(p, rule, OMEGA) * T_SHORT)
                 @ f_init ** p)[J0] for p in (1, 2, 4)}
    for p in (1, 2):
        sampled = np.mean(score ** p)
        sigma = np.sqrt((exact[2 * p] - exact[p] ** 2) / N_SHORT)
        print(f"  {rule}: moment {p} sampled {sampled:.5f}, matrix "
              f"{exact[p]:.5f}, standard error {sigma:.5f}")
        assert abs(sampled - exact[p]) < 5 * sigma

# Long-time growth rate of the second moment of the score.
growth = {}
for rule in ("balance", "plain"):
    for name, omega in (("zero field", 0.0), ("uniform field", OMEGA)):
        eig = np.linalg.eigvals(moment_generator(2, rule, omega))
        growth[rule, name] = eig.real.max()
        print(f"second-moment growth, {rule}, {name}: "
              f"{growth[rule, name] + 0.0:.3f} /ps")
assert abs(growth["balance", "zero field"]) < 1e-8
assert growth["plain", "zero field"] > 0.1
assert growth["balance", "uniform field"] > 0.01

# Device: backward paths against the grid solution at mid-device.
NX, MG, N_PATHS, X0 = 300, 96, 50000, LENGTH / 2
coarse = grid_solution(NX, MG)[NX // 2]
fine = grid_solution(2 * NX, MG)[NX]
extrapolated = 2 * fine - coarse
print(f"device, x = {X0:.0f} nm, {N_PATHS} paths per point; grid {MG} angles, "
      f"{NX} and {2*NX} steps")
for fraction in (-0.75, -0.25, 0.25, 0.75):
    theta0 = fraction * np.pi
    score, label, count = backward_paths(theta0, N_PATHS, "balance", x0=X0)
    top = np.exp(-BETA * (energy(theta0) - FORCE * X0))
    low = top * np.exp(-BETA * DROP)
    predicted = np.where(label == 0, top, low)
    spread = np.max(np.abs(score / predicted - 1))
    assert spread < 1e-9
    mean, error = score.mean(), score.std() / np.sqrt(N_PATHS)
    j = int(round((theta0 + np.pi) * MG / TWO_PI))
    print(f"ka = {fraction:+.2f} pi: E = {energy(theta0):.2f} meV, scores "
          f"{top:.4f} (source) {low:.4f} (drain)")
    print(f"  P_S = {np.mean(label == 0):.4f}, f = {mean:.4f} +- {error:.4f}, "
          f"grid f = {extrapolated[j]:.4f} (finest {fine[j]:.4f})")
    print(f"  mean collisions {count.mean():.1f}, most {count.max():.0f}, "
          f"largest relative score deviation {spread:.1e}")
    # One percent is an extra margin; the mismatch is mainly sampling error.
    assert abs(mean - extrapolated[j]) < 4 * error + 0.01 * extrapolated[j]
    if fraction == 0.25:
        reference = (mean, score.std() / mean, top)

# The same device point with plain adjoint sampling.  Here the second moment of
# the score diverges: the sample spread estimates no finite quantity, and the
# printed error is not a reliable error bar.
score, label, count = backward_paths(0.25 * np.pi, N_PATHS, "plain", x0=X0)
relative = score.std() / score.mean()
print(f"plain rule at ka = +0.25 pi: f = {score.mean():.4f} +- "
      f"{score.std()/np.sqrt(N_PATHS):.4f} (nominal; the variance is infinite)")
print(f"  largest score {score.max():.1f}, balance bound {reference[2]:.4f}, "
      f"mean collisions {count.mean():.1f}")
print(f"  relative spread in this sample (no finite limit for plain): plain {relative:.2f}, "
      f"balance {reference[1]:.2f}")
assert score.max() > 5 * reference[2]
assert relative > 2 * reference[1]

print("all good")
```

Printed output:

```
temperature 300 K, kT = 25.852 meV
band width 60 meV, period 5 nm, top speed 227.9 nm/ps
length 100 nm, potential drop 50 meV, force 0.50 meV/nm
d(ka)/dt = 3.798 rad/ps, exp(-beta U) = 0.1446
bath rate 10 /ps, constant rate with null collisions 25.74 /ps
band bottom: out-rate 5.781 /ps, in-rate 17.386 /ps, ratio in/out 3.007
band top: out-rate 17.386 /ps, in-rate 5.781 /ps, ratio in/out 0.333
uniform field, ka = 0.25 pi, t = 0.1 ps, 400000 paths, f(0) = 0.71185
  balance: moment 1 sampled 0.86100, matrix 0.86104, standard error 0.00018
  balance: moment 2 sampled 0.75363, matrix 0.75372, standard error 0.00027
  plain: moment 1 sampled 0.86143, matrix 0.86104, standard error 0.00101
  plain: moment 2 sampled 1.14883, matrix 1.15061, standard error 0.01483
second-moment growth, balance, zero field: 0.000 /ps
second-moment growth, balance, uniform field: 1.410 /ps
second-moment growth, plain, zero field: 5.157 /ps
second-moment growth, plain, uniform field: 5.297 /ps
device, x = 50 nm, 50000 paths per point; grid 96 angles, 300 and 600 steps
ka = -0.75 pi: E = 51.21 meV, scores 0.3628 (source) 0.0524 (drain)
  P_S = 0.1879, f = 0.1107 +- 0.0005, grid f = 0.1119 (finest 0.1119)
  mean collisions 8.0, most 68, largest relative score deviation 2.9e-15
ka = -0.25 pi: E = 8.79 meV, scores 1.8723 (source) 0.2706 (drain)
  P_S = 0.1314, f = 0.4811 +- 0.0024, grid f = 0.4770 (finest 0.4774)
  mean collisions 6.2, most 75, largest relative score deviation 2.7e-15
ka = +0.25 pi: E = 8.79 meV, scores 1.8723 (source) 0.2706 (drain)
  P_S = 0.2790, f = 0.7176 +- 0.0032, grid f = 0.7257 (finest 0.7262)
  mean collisions 8.5, most 97, largest relative score deviation 3.1e-15
ka = +0.75 pi: E = 51.21 meV, scores 0.3628 (source) 0.0524 (drain)
  P_S = 0.3560, f = 0.1629 +- 0.0007, grid f = 0.1614 (finest 0.1615)
  mean collisions 8.0, most 75, largest relative score deviation 2.8e-15
plain rule at ka = +0.25 pi: f = 0.7065 +- 0.0225 (nominal; the variance is infinite)
  largest score 492.2, balance bound 1.8723, mean collisions 11.2
  relative spread in this sample (no finite limit for plain): plain 7.12, balance 1.00
all good
```
